# Choosing time step, grid and partial waves for matrix-squared pair actions

Take an electron in the field of a smeared unit charge. Start its density matrix at the inverse temperature $\tau=1/64\ \mathrm{Ry}^{-1}$ and square it twelve times, up to $\beta=64\ \mathrm{Ry}^{-1}$. If the error doubled at every squaring, it would grow by $2^{12}=4096$. The error in the logarithm of the density matrix at $r=1$ bohr in fact grows from $6.71\times10^{-5}$ to $4.24\times10^{-4}$, a factor of 6.3. The explanation also tells how to choose the settings of such a calculation: the starting time $\tau$, the radial spacing $h$, the outer radius $R$ and the highest partial wave $L$.

## What is being computed

Path-integral Monte Carlo needs the density matrix of a pair at a moderate time $t$ (an inverse temperature). For the relative motion,

$$H=T+V(r),\quad T=-\lambda\nabla^2,\quad \rho(\mathbf r,\mathbf r';t)=\langle\mathbf r|e^{-tH}|\mathbf r'\rangle ,$$

with $\lambda=\hbar^2/2\mu$ and $\mu$ the reduced mass. The tabulated quantity is the pair action $u=-\ln(\rho/\rho^0)$, where $\rho^0$ is the free kernel. In Rydberg units $\lambda=1$ for an electron about a fixed centre; lengths are in bohr and times in $\mathrm{Ry}^{-1}$.

I assume that $V$ is smooth, and even when continued to negative $r$. The example uses $V=-2\,\mathrm{erf}(r/a)/r$ with $a=1$ bohr, which meets both conditions. This is a model potential, not the bare hydrogen atom. With the bare attraction $-2/r$, the starting kernel below would put a factor $e^{2\tau/y}$ into the squaring integral. That factor grows faster than any power of $1/y$ as $y\to0$, so the integral diverges and a different start is needed.

Rotational symmetry allows the expansion

$$\rho(\mathbf r,\mathbf r';t)=\frac1{4\pi rr'}\sum_{l}(2l+1)\,\rho_l(r,r';t)\,P_l(\cos\theta).$$

Insert it into $\rho(2t)=\int d^3y\,\rho(\mathbf r,\mathbf y;t)\rho(\mathbf y,\mathbf r';t)$. The addition theorem gives

$$\int d\Omega_y P_l(\hat r\cdot\hat y)P_{l'}(\hat y\cdot\hat r')=\delta_{ll'}\frac{4\pi}{2l+1}P_l(\hat r\cdot\hat r').$$

This cancels one factor $(2l+1)/4\pi$, and the volume element $y^2dy$ cancels the two factors $1/y$. Hence

$$\rho_l(r,r';2t)=\int_0^\infty dy\,\rho_l(r,y;t)\,\rho_l(y,r';t).$$

Each wave is squared by itself. On a grid $y_j=jh$ this is a matrix product times $h$.

The free waves follow from $e^{z\cos\theta}=\sum_l(2l+1)i_l(z)P_l(\cos\theta)$, where $i_l$ is the modified spherical Bessel function. Writing $|\mathbf r-\mathbf r'|^2=r^2+r'^2-2rr'\cos\theta$ in the free Gaussian gives

$$\rho_l^0=\frac{4\pi rr'}{(4\pi\lambda t)^{3/2}}\,e^{-(r^2+r'^2)/4\lambda t}\,i_l(z),\qquad z=\frac{rr'}{2\lambda t}.$$

The start is the symmetric primitive kernel $\rho_l(\tau)=e^{-\tau V(r)/2}\rho_l^0(r,r';\tau)e^{-\tau V(r')/2}$.

## Starting time: which error doubles

Set $A=-\tau V$ and $B=-\tau T$, and write $e^{A/2}e^Be^{A/2}=e^{Z}$. Reversing the sign of $\tau$ inverts the left side, so $Z$ is odd in $\tau$: $Z=A+B+C_3+O(\tau^5)$. The third-order part of the product, less $(A+B)^3/6$, is $C_3$. In the product the words $A^2B$ and $BA^2$ have coefficient $1/8$; $ABA$, $AB^2$ and $B^2A$ have $1/4$; $BAB$ has zero. Subtracting $1/6$ from each leaves

$$C_3=-\tfrac1{24}(A^2B-2ABA+BA^2)+\tfrac1{12}(AB^2-2BAB+B^2A),$$

that is, $C_3=-\frac1{24}[A,[A,B]]+\frac1{12}[B,[B,A]]$. Restoring $V$ and $T$, the starting kernel is $\exp[-\tau(H+\tau^2W)]$ to this order, with

$$W=-\tfrac1{24}[V,[V,T]]+\tfrac1{12}[T,[T,V]].$$

Since $[V,T]=\lambda(\nabla^2V+2\nabla V\cdot\nabla)$, one more commutator gives $[V,[V,T]]=-2\lambda|\nabla V|^2$. The first term of $W$ is therefore $+\lambda|\nabla V|^2/12$.

For the second term, take the expectation value in a bound eigenstate of $H$. Let $C=[T,V]=[H,V]$. Then $[T,C]=[H,C]-[V,C]$, and $\langle[H,C]\rangle=0$. Also $[V,C]=-[V,[V,T]]=2\lambda|\nabla V|^2$, so $\langle[T,[T,V]]\rangle=-2\lambda\langle|\nabla V|^2\rangle$. First-order perturbation theory gives

$$\delta E=\tau^2\langle W\rangle=\lambda\tau^2\langle|\nabla V|^2\rangle\left(\tfrac1{12}-\tfrac2{12}\right)=-\frac{\lambda\tau^2}{12}\langle|\nabla V|^2\rangle .$$

In the example the ground energy is $-0.66228$ Ry ($-9.011$ eV) and $\langle|\nabla V|^2\rangle=0.287836\ \mathrm{Ry^2/bohr^2}$. The shift is $-(1/64)^2\times0.287836/12=-5.856\times10^{-6}$ Ry; the largest eigenvalue of the starting matrix gives $-5.8558\times10^{-6}$ Ry.

With perfect quadrature, $N=2^n$ factors raise each eigenvalue of the starting kernel to the power $N$. The error of its logarithm is thus multiplied by $N$, and this quantity does double at each squaring. It equals $-\beta\,\delta E$ with $\beta=N\tau$. At fixed $\beta$ it scales as $\tau^2$: halving $\tau$ costs one more squaring and reduces the error fourfold.

## Why the density matrix behaves differently

The eigenvalue errors $-t\,\delta E$ of the bound states all have the same sign, but they are of second order in $V$ and proportional to $t$. At short times they are small: $5.856\times10^{-6}/64\approx9\times10^{-8}$ for the ground state at $t=\tau$. A diagonal element also carries an error of first order in $V$, which the eigenvalues do not show. To find it, work to first order in $V$. The logarithm of $\rho/\rho^0$ is then minus the time integral of $V$ averaged over free paths that leave $\mathbf r$ and return after time $t$. At time $s$, two Gaussians with variances $2\lambda s$ and $2\lambda(t-s)$ per Cartesian component combine to the variance $2\lambda s(t-s)/t$. For paths short on the scale of $V$,

$$\langle V\rangle_s=V(r)+\frac{\lambda s(t-s)}t\nabla^2V .$$

The true action contains $\int_0^t s(t-s)\,ds=t^3/6$. The product of $N$ primitive kernels replaces the integral by the trapezoid sum

$$\tau\sum_{j=1}^{N-1}j\tau\,(N-j)\tau=\tau^3\frac{N(N^2-1)}6=\frac{t^3-t\tau^2}6 .$$

The discrete action is too small by $\lambda\tau^2\nabla^2V/6$, and so

$$\delta\ln\rho(\mathbf r,\mathbf r;t)=+\frac{\lambda\tau^2}6\nabla^2V(r)\qquad\text{(short }t).$$

The number of squarings has dropped out. For the example $\nabla^2V=(rV)''/r=8e^{-r^2/a^2}/(\sqrt\pi a^3)$, and the law gives $6.76\times10^{-5}$ at $r=1$ bohr. The computed errors after zero, one and two squarings are $6.71$, $6.70$ and $6.66\times10^{-5}$.

At large $\beta$ the ground state dominates, $\rho\approx\psi_0^2e^{-\beta E_0}$. The error becomes a constant from $\delta\psi_0$ plus $-\beta\,\delta E_0$, which grows linearly. From $\beta=32$ to $64\ \mathrm{Ry}^{-1}$ the predicted increment is $32\times5.856\times10^{-6}=1.874\times10^{-4}$, and the computed one is $1.8739\times10^{-4}$. The ratio of successive errors is still 1.79 there, because the constant has not yet become negligible.

The two laws meet near $\beta=6.76\times10^{-5}/5.856\times10^{-6}\approx12\ \mathrm{Ry}^{-1}$. This is why most of the twelve squarings add little error. Between the two regimes the error dips to $6.09\times10^{-5}$ at $t=1\ \mathrm{Ry}^{-1}$, which neither limiting law describes. For choosing $\tau$, an interpolation is sufficient:

$$|\delta\ln\rho|\approx\lambda\tau^2\left[\frac{|\nabla^2V|}6+\frac{\beta\langle|\nabla V|^2\rangle}{12}\right].$$

It is an estimate, not a bound. At $r=1$ bohr, the only radius where it was compared, it is too high by at most about 27% of the computed error over the thirteen times of the example.

## Radial spacing

Since $i_l(-z)=(-1)^li_l(z)$, each free wave has parity $(-1)^{l+1}$ in $y$. The product of two is even, and an even $V$ keeps it so. The integrand also vanishes at $y=0$. The half-line sum is therefore half of a full-line trapezoid sum over a smooth function, which converges faster than any power of $h$, and exponentially in $1/h$ when $V$ is analytic, as in the example.

The rate follows from the $s$ wave, $\rho_0^0=g_t(r-r')-g_t(r+r')$ with $g_t(x)=(4\pi\lambda t)^{-1/2}e^{-x^2/4\lambda t}$. Completing the square,

$$g_\tau(x-y)\,g_\tau(y-x')=g_{2\tau}(x-x')\,\frac{e^{-(y-c)^2/2\lambda\tau}}{\sqrt{2\pi\lambda\tau}},\qquad c=\frac{x+x'}2 .$$

By Poisson's summation formula, the grid sum over the normalized Gaussian is $1+2\sum_{m\ge1}\cos(2\pi mc/h)\,e^{-2\pi^2m^2\lambda\tau/h^2}$. For grid points $x,x'$ the cosine at $m=1$ is $\pm1$. It has the same sign in all image terms, whose centres differ by whole grid steps. The leading relative error of the first squaring is $\pm2e^{-2\pi^2\lambda\tau/h^2}$. Keeping it below $\varepsilon$ requires

$$h\le\pi\sqrt{\frac{2\lambda\tau}{\ln(2/\varepsilon)}} .$$

For $\tau=1/64\ \mathrm{Ry}^{-1}$ and $\varepsilon=10^{-12}$ this is $0.104$ bohr; the example uses $0.1$ bohr. The factor $e^{-\tau V(y)}$ must be resolved by the same grid, a separate condition when $V$ has narrow features.

Later squarings act on smoother kernels but inherit earlier errors. Far from the origin and the outer edge, the free grid kernel is diagonal in the wave number $k$, with eigenvalue

$$S(k)=\sum_m e^{-\lambda\tau(k+qm)^2},\qquad q=2\pi/h .$$

The diagonal element after $N$ factors is $\int_{-\pi/h}^{\pi/h}S^N\,dk/2\pi$. Expand $S^N$ over integers $m_1,\dots,m_N$ with mean $\bar m$:

$$\sum_i(k+qm_i)^2=N(k+q\bar m)^2+q^2\sum_i(m_i-\bar m)^2 .$$

Shifting all $m_i$ by the same integer moves $k$ into the neighbouring interval. The sum over such shifts thus extends the integral to all $k$ and gives $g_{N\tau}(0)$, times the weight $e^{-\lambda\tau q^2\sum_i(m_i-\bar m)^2}$. Equal integers give the true result. The smallest correction has one integer displaced by $\pm1$, for which $\sum_i(m_i-\bar m)^2=1-1/N$. There are $2N$ such cases for $N\ge4$; for $N=2$ they coincide in pairs and two remain. The leading relative error is therefore

$$2N\exp\left[-\frac{4\pi^2\lambda\tau}{h^2}\left(1-\frac1N\right)\right],\qquad N\ge4 .$$

On a coarser grid with $h=0.2$ bohr, the measured error falls from $9.0\times10^{-4}$ at $N=2$ to $1.7\times10^{-5}$ at $N=16$, then rises to $3.3\times10^{-5}$ at $N=64$. Doubling is reached only when $1/N$ in the exponent no longer matters. Comparing $2Ne^{-4\pi^2\lambda\tau/h^2}$ with the first error $\varepsilon$ shows that, for small $\varepsilon$, the late error overtakes the first only near $N\approx2/\varepsilon$. The first squaring therefore sets $h$ in practice.

## Outer radius

Cutting the grid at $R$ removes paths that are beyond $R$ at one of the discrete times. A continuously absorbing wall at distance $d=R-r$ removes more. Its image term gives the relative loss $g_\beta(2d)/g_\beta(0)=e^{-d^2/\lambda\beta}$, which bounds the loss for free motion. With $d=4$ bohr and $\beta=4\ \mathrm{Ry}^{-1}$ the bound is $0.018$ and the measured loss $0.013$.

When a bound state dominates, its own tail is what must fit. Beyond the range where the potential matters, the radial function falls roughly as $e^{-\kappa r}$ with $\kappa=\sqrt{|E_0|/\lambda}=0.81\ \mathrm{bohr}^{-1}$ here, so $R=24$ bohr is ample for the ground state. The reference calculation for the example shares this radius, so its agreement does not test $R$.

## Highest partial wave

The number of waves depends on the time at which the sum is formed, not on $\tau$. Put $z\,i_l=e^zw$ in the Bessel equation $(z\,i_l)''=[1+l(l+1)/z^2]\,z\,i_l$. This gives $w''+2w'=l(l+1)w/z^2$. For $l\ll z$ the second derivative can be dropped. With $w\to1/2$ at large $z$,

$$e^{-z}i_l(z)\approx\frac1{2z}e^{-l(l+1)/2z}.$$

In the forward direction $\sum_l(2l+1)e^{-z}i_l=1$. Replacing the tail by an integral over $\nu=l+\frac12$, which starts at $\nu=L+1$, gives

$$\text{relative tail}\approx\int_{L+1}^\infty\frac{\nu}{z}e^{-\nu^2/2z}d\nu=e^{-(L+1)^2/2z},$$

so $L+1\approx\sqrt{2z\ln(1/\varepsilon)}$. At $r=r'=1$ bohr and $t=\tau$, $z=32$. For $\varepsilon=10^{-6}$ the rule gives $L\approx29$, and the explicit sum needs 30. The cutoff there is already comparable with $z$, so $l\ll z$ is not met. The rule still comes close because each added wave lowers the tail by about $e^{-(L+1)/z}\approx e^{-1}$, so an error of a factor of a few in the tail moves $L$ by about one. After five squarings $z=1$ and 7 is enough; the rule would give about 4, and $L$ is then several times $z$.

For opposite directions the terms alternate, and the free sum is $e^{-2z}$ relative to the forward one. At $z=32$ it should be $1.6\times10^{-28}$, but the sum up to $l=44$ returns $2.7\times10^{-13}$: truncation and rounding leave no correct digit. With rounding of about $10^{-16}$ and a desired relative accuracy of $10^{-6}$, one needs $e^{-2z}\gtrsim10^{-10}$, or $z\lesssim11$. Resum after squaring, at the time the simulation will use.

If few waves are affordable, close the sum with the free tail. Assume that $\rho_l/\rho_l^0$ stays at its value for $l=L$ when $l>L$. Then

$$\rho\approx\sum_{l\le L}\frac{(2l+1)\rho_lP_l}{4\pi rr'}+\frac{\rho_L}{\rho_L^0}\left[\rho^0-\sum_{l\le L}\frac{(2l+1)\rho_l^0P_l}{4\pi rr'}\right].$$

At $r=r'=2$ bohr in the forward direction, with $t=0.5\ \mathrm{Ry}^{-1}$ and $L=3$, plain truncation is wrong by $-14\%$ and the closed sum by $+0.3\%$. This was tested at that one point; raising $L$ by one shows whether the assumption holds elsewhere. The bracket also suffers the cancellation just described when the directions are opposite.

## Settings for a given accuracy

Suppose the pair action is wanted at $t=0.5\ \mathrm{Ry}^{-1}$, a temperature of $3.16\times10^5$ K. With $\tau=1/64\ \mathrm{Ry}^{-1}$, five squarings give $u=-0.78490$ at $r=r'=1$ bohr and zero angle. Diagonalizing the radial Hamiltonian gives $-0.78484$. The primitive action $tV=-0.84270$ misses this by $0.058$. At $90^\circ$ squaring gives $-0.83865$, so the action depends on the angle, which $tV$ at equal radii cannot show.

To reduce the error at zero angle to $10^{-5}$, use the interpolation formula. For $\tau=1/64\ \mathrm{Ry}^{-1}$ it gives

$$6.76\times10^{-5}+0.5\times5.86\times10^{-6}=7.05\times10^{-5}.$$

The error must fall by 7.05, hence $\tau$ by $\sqrt{7.05}=2.7$. The next power of two is 4, so $\tau=1/256\ \mathrm{Ry}^{-1}$ with seven squarings. The spacing limit scales as $\sqrt\tau$ and becomes $0.052$ bohr. With $R$ fixed, this doubles the number of points and makes each dense matrix product eight times as costly. The required $L$ does not change, because $t$ has not changed. For another potential, repeat the estimate at the radii where $|\nabla^2V|$ is largest, then confirm it by halving $\tau$: the change in $u$ should fall fourfold with each further halving. The numerical check finds this $\tau^2$ scaling for a harmonic potential, with an error ratio of 3.998 against the closed kernel.

## Output of the numerical check

The numerical check gave:

```
tau = 0.015625 1/Ry, temperature 1.0105e+07 K
h = 0.1 bohr, R = 24.0 bohr, points 240, L = 44
largest h for first error 1e-12: 0.1044 bohr
worst first-squaring error, l=0,1,2,5: 1.3e-13
free s wave, h = 0.2 bohr: factors, error, law
    2  8.961e-04  8.961e-04
    4  7.707e-05  7.587e-05
    8  2.208e-05  2.208e-05
   16  1.684e-05  1.684e-05
   32  2.080e-05  2.080e-05
   64  3.270e-05  3.270e-05
box loss at r=20 bohr, t=4/Ry: 0.01327, bound 0.01832
harmonic: error 1.213e-04 at tau, 4.852e-04 at 2 tau
harmonic: error ratio 3.998
ground energy -0.66228144 Ry = -9.01080 eV
mean squared force 0.287836 Ry^2/bohr^2
energy shift, tau=0.015625: -5.8558e-06, law -5.8560e-06 Ry
energy shift, tau=0.031250: -2.3421e-05, law -2.3424e-05 Ry
short-time law for log error at r=1 bohr: 6.7563e-05
squarings, t (1/Ry), log error, ratio to previous
   0   0.015625 6.7144e-05 -
   1   0.031250 6.7005e-05 0.998
   2   0.062500 6.6623e-05 0.994
   3   0.125000 6.5837e-05 0.988
   4   0.250000 6.4452e-05 0.979
   5   0.500000 6.2473e-05 0.969
   6   1.000000 6.0880e-05 0.975
   7   2.000000 6.2625e-05 1.029
   8   4.000000 7.2315e-05 1.155
   9   8.000000 9.5532e-05 1.321
  10  16.000000 1.4250e-04 1.492
  11  32.000000 2.3620e-04 1.658
  12  64.000000 4.2359e-04 1.793
last increment 1.8739e-04, law 1.8739e-04
z=32: L for tail 1e-6 is 30; opposite sum 2.73e-13, true 1.60e-28
  tail beyond L=16: 1.1702e-02, law 1.0937e-02
z=1: L for tail 1e-6 is 7; opposite sum 1.35e-01, true 1.35e-01
r=2 bohr, t=0.5/Ry, L=3: cut -1.372e-01, closed 2.831e-03
t = 0.5 1/Ry, temperature 3.1578e+05 K, r=s=1 bohr
  action at 0 deg: -0.784901, reference -0.784838
  action at 90 deg: -0.838648, reference -0.838652
  primitive action t*V: -0.842701
OK
```
